\section*{Surface reaction and mass transfer in series in film deposition}

\section{What happens between the gas and the surface}

\textbf{Q.} A precursor gas flows over a hot wafer and leaves a solid layer behind. The chemistry happens on the surface, so the growth rate should be a matter of surface chemistry. Why bring the gas into it?

\textbf{A.} Because the reaction consumes precursor, and what is consumed must be replaced from the gas. Let $C$ be the precursor concentration in the bulk gas above the wafer and $C_s$ the concentration at the surface. The surface responds to $C_s$, which is not known in advance.

\textbf{Q.} Then how is the supply to be described?

\textbf{A.} In the simplest model, a gas film of thickness $\delta$ lies on the surface and is crossed by diffusion alone. Let $z$ be the distance from the surface, $D$ the diffusivity, and $J$ the number of precursor molecules per area and time moving \emph{towards} the surface. Diffusion runs from high to low concentration, so with this sign $J=D\,dC/dz$. I assume a dilute precursor, a uniform temperature and no net creation or loss of precursor in the gas. In the steady state nothing accumulates in any slice of the film, so $J$ is the same at every $z$:
\begin{equation}
D\frac{d^2C}{dz^2}=0,\qquad C(z)=C_s+(C-C_s)\frac{z}{\delta}.
\end{equation}
The slope of this line gives
\begin{equation}
J=h\,(C-C_s),\qquad h=\frac{D}{\delta}.
\label{film}
\end{equation}
The mass-transfer coefficient $h$ has the unit of a velocity.

\textbf{Q.} A steady state while the surface itself is growing?

\textbf{A.} The gas adjusts much faster than the layer grows. In the silicon example below, the slowest relaxation time of the film is 0.042 s, during which the layer gains 0.27 nm. The gas film is 1 cm thick.

\section{Eliminating the unknown concentration}

\textbf{Q.} You still have two unknowns, $J$ and $C_s$.

\textbf{A.} The surface supplies the second equation. For an irreversible first-order reaction with rate constant $k$, also a velocity, $J=kC_s$. What arrives must react, so
\begin{align}
h(C-C_s)&=kC_s,\\
hC&=(h+k)C_s,\\
C_s&=\frac{C}{1+k/h}.
\label{cs}
\end{align}
Multiplying by $k$, and then dividing numerator and denominator by $k$, gives
\begin{equation}
J=\frac{kC}{1+k/h}=\frac{C}{1/k+1/h}.
\label{law}
\end{equation}

\textbf{Q.} That looks like Ohm's law.

\textbf{A.} It has the same structure. The film needs a concentration drop $C-C_s=J/h$ and the surface needs $C_s=J/k$. The same flux passes through both, and the drops add up to $C$. So $1/h$ and $1/k$ are resistances in series.

\section{Which resistance limits?}

\textbf{Q.} Suppose I want one number that tells me which step to blame.

\textbf{A.} Take the ratio of the transport resistance to the reaction resistance, the Damk\"ohler number
\begin{equation}
\mathrm{Da}=\frac{1/h}{1/k}=\frac{k}{h}.
\end{equation}
The reaction holds the share $1/(1+\mathrm{Da})$ of the total resistance and transport the share $\mathrm{Da}/(1+\mathrm{Da})$. For $\mathrm{Da}\ll1$, $C_s\approx C$ and $J\approx kC$: the surface sees the full bulk concentration and the reaction limits. For $\mathrm{Da}\gg1$, $C_s\ll C$ and $J\approx hC$: the surface takes whatever arrives and transport limits.

\textbf{Q.} So below one it is the reaction and above one it is transport?

\textbf{A.} That tells you which resistance is larger, not that the other may be dropped. Keeping the larger one alone gives $J_1=\min(k,h)\,C$, and
\begin{equation}
\frac{J_1}{J}=\min(k,h)\left(\frac1k+\frac1h\right)
=1+\frac{\min(k,h)}{\max(k,h)}=1+\min(\mathrm{Da},1/\mathrm{Da}).
\label{over}
\end{equation}
The overestimate is largest at $\mathrm{Da}=1$, where it is a factor of 2. It falls to 10\% at $\mathrm{Da}=0.1$ or 10.

\textbf{Q.} A share of resistance is bookkeeping. I want to know what happens when I improve one step.

\textbf{A.} The shares answer that too. At fixed $C$, $\ln J=\ln C-\ln(1/k+1/h)$. Since $d(1/k)/d\ln k=-1/k$, and likewise for $h$,
\begin{align}
\left.\frac{\partial\ln J}{\partial\ln k}\right|_{h}&=\frac{1/k}{1/k+1/h}=\frac{1}{1+\mathrm{Da}},\\
\left.\frac{\partial\ln J}{\partial\ln h}\right|_{k}&=\frac{1/h}{1/k+1/h}=\frac{\mathrm{Da}}{1+\mathrm{Da}}.
\end{align}
A small relative change in a coefficient changes the flux by that fraction times the share of its resistance.

\textbf{Q.} Does all this depend on the reaction being first order?

\textbf{A.} The concentration-independent verdict does. For $J=k_nC_s^n$, put $\theta=C_s/C$ in the balance and divide by $hC$:
\begin{equation}
1-\theta=\frac{k_nC^{\,n-1}}{h}\,\theta^n .
\end{equation}
The ratio that now decides between the regimes contains $C$ unless $n=1$. Diluting the gas can then change the regime.

\section{Silicon from a chlorosilane}

\textbf{Q.} Show me a case with numbers.

\textbf{A.} Take silicon epitaxy from a dilute chlorosilane in hydrogen at one atmosphere, with rough, round parameters: mole fraction $X=0.002$, $k=k_0e^{-E_a/k_BT}$ with $k_0=10^7$ cm/s and $E_a=1.70$ eV, $D=5.0$ cm$^2$/s at 1400 K varying as $T^m$ with $m=1.75$, and $\delta=1$ cm. Here $C$ counts all silicon-bearing chlorosilanes together, so their conversion into one another in the gas does not change the count.

At 1400 K, $C=1.048\times10^{16}$ cm$^{-3}$, $k=7.59$ cm/s and $h=5.00$ cm/s. Hence
\begin{align}
\frac1k+\frac1h&=0.1317+0.2000=0.3317\ \text{s/cm},\\
J&=\frac{1.048\times10^{16}}{0.3317}=3.16\times10^{16}\ \text{cm}^{-2}\,\text{s}^{-1}.
\end{align}
Each molecule delivers one silicon atom. Dividing by $5.0\times10^{22}$ atoms per cm$^3$ gives a growth rate of 0.38 $\mu$m/min.

\textbf{Q.} And $\mathrm{Da}=7.59/5.00=1.52$. Transport-limited, then.

\textbf{A.} Transport holds the larger share, 60\%, but the reaction still holds 40\%. With transport alone you would predict 0.63 $\mu$m/min, too high by the factor $1+1/1.52=1.66$ of Eq.~(\ref{over}). With the reaction alone you would predict 0.955 $\mu$m/min. This is the mixed regime.

\section{Changing the temperature}

\textbf{Q.} Can I see the regime in an Arrhenius plot?

\textbf{A.} Within this model, yes. Define the apparent activation energy from the slope of $\ln J$ against $1/k_BT$, at fixed pressure, mole fraction and $\delta$. Because $d(1/k_BT)=-dT/(k_BT^2)$,
\begin{equation}
E_{\rm app}=-\frac{d\ln J}{d(1/k_BT)}=k_BT\,\frac{d\ln J}{d\ln T}.
\end{equation}
Three quantities vary. The ideal-gas law gives $C=Xp/k_BT$, so $d\ln C/d\ln T=-1$. The other two derivatives are $d\ln k/d\ln T=E_a/k_BT$ and $d\ln h/d\ln T=m$. Weighting the last two by the sensitivities found above,
\begin{align}
\frac{d\ln J}{d\ln T}&=-1+\frac{1}{1+\mathrm{Da}}\frac{E_a}{k_BT}+\frac{\mathrm{Da}}{1+\mathrm{Da}}\,m,\\
E_{\rm app}&=\frac{E_a+m\,k_BT\,\mathrm{Da}}{1+\mathrm{Da}}-k_BT.
\end{align}
The limits are $E_a-k_BT$ for $\mathrm{Da}\to0$ and $(m-1)k_BT$ for $\mathrm{Da}\to\infty$. At 1400 K, where $k_BT=0.1206$ eV, the second limit is only 0.09 eV.

\begin{center}
\begin{tabular}{cccccc}
$T$ (K) & $k$ (cm/s) & $h$ (cm/s) & Da & $\mu$m/min & $E_{\rm app}$ (eV)\\
\hline
1100 & 0.16 & 3.3 & 0.05 & 0.025 & 1.53\\
1200 & 0.725 & 3.8 & 0.19 & 0.089 & 1.35\\
1300 & 2.6 & 4.4 & 0.585 & 0.22 & 1.03\\
1400 & 7.6 & 5.0 & 1.5 & 0.38 & 0.68\\
1500 & 19 & 5.6 & 3.4 & 0.51 & 0.43\\
1600 & 44 & 6.3 & 7.0 & 0.61 & 0.29
\end{tabular}
\end{center}

\textbf{Q.} The bend is gradual.

\textbf{A.} It is. $\mathrm{Da}=0.1$ falls at 1150 K, $\mathrm{Da}=1$ at 1354 K and $\mathrm{Da}=10$ at 1656 K. A straight line drawn through a few points near 1350 K would give an ``activation energy'' that belongs to neither step.

\textbf{Q.} What should I control, then, if I want an even layer?

\textbf{A.} Compare two temperatures in this model. One kelvin changes the rate by the fraction $E_{\rm app}/(k_BT^2)$, about 1.5\% at 1100 K but 0.4\% at 1400 K. A 10\% change in $h$, with $k$ and $C$ fixed, changes it by about 0.5\% at 1100 K but 6\% at 1400 K. At low Da the wafer temperature needs the closer control; as Da grows, the gas flow matters more.

\section{Is the film real?}

\textbf{Q.} I have never seen a stagnant film with a sharp edge. Where does $\delta$ come from in a reactor?

\textbf{A.} It stands for a flow calculation. Take a flat channel of height $H=2.5$ cm with mean gas speed $U=50$ cm/s, a reactive lower wall and an inert upper one. Let $x$ run along the flow and let $y=z/H$. Developed laminar flow has speed $U\,u(y)$ with $u=6y(1-y)$, whose average is 1. Neglecting diffusion along the flow,
\begin{equation}
U\,u(y)\frac{\partial C}{\partial x}=\frac{D}{H^2}\frac{\partial^2C}{\partial y^2}.
\end{equation}
Far enough downstream the slowest-decaying mode remains, $C=\phi(y)\exp[-\lambda Dx/(UH^2)]$. Inserting it gives
\begin{equation}
\phi''+\lambda u\phi=0,\qquad \phi'(0)=\frac{kH}{D}\phi(0),\qquad \phi'(1)=0.
\end{equation}
Integrate over $y$ and write $\phi_m=\int_0^1u\phi\,dy$ for the flow-weighted mean. Since $\phi'(1)=0$, the result is $\phi'(0)=\lambda\phi_m$. The wall flux is $D/H$ times the slope, so
\begin{equation}
\frac{J}{C_m}=\frac{\lambda D}{H}.
\label{lam}
\end{equation}

\textbf{Q.} And where is $h$?

\textbf{A.} Define it by $J=h(C_m-C_s)$. Together with $J=kC_s$ this gives Eq.~(\ref{law}) again, with $C_m$ as the bulk concentration. The approximation lies in treating $h$ as independent of $k$. Solving the eigenvalue problem numerically gives $hH/D=2.69$ for a very slow reaction and 2.43 for a very fast one. With the chosen channel height, the film with $\delta=1$ cm corresponds to 2.5, between these limits. The comparison that follows therefore tests whether one constant $h$ serves for slow and fast reactions; it does not predict $\delta$. At 1400 K the channel gives $J/C_m=3.04$ cm/s and the film 3.01 cm/s. Over the six temperatures of the table the two differ by at most 1.4\% of the channel value.

\textbf{Q.} The exponential says that the gas runs out along the wafer.

\textbf{A.} Yes, and this matters more than the variation of $h$. By Eq.~(\ref{lam}) the decay length is
\begin{equation}
L=\frac{UH^2}{\lambda D}=\frac{UH}{J/C_m}\approx\frac{50\times2.5}{3.04}\approx41\ \text{cm}.
\end{equation}
Where the concentration profile is already developed, as behind a long reactive wall upstream, a wafer 10 cm long removes 22\% of the precursor, and the growth rate falls by the same fraction from its upstream to its downstream edge. The series law remains valid locally, with the local $C_m$. Diffusion along the flow was safely neglected: its ratio to convection is $D/(UL)\approx0.002$.

\textbf{Q.} So if I raise the gas speed and the rate goes up, transport was limiting?

\textbf{A.} Not necessarily. In this developed flow $h$ does not contain $U$, but $L$ does. Faster gas raises the downstream rate by reducing depletion, which is not a change in $h$. At small Da this matters only over a long reactive wall: at 1100 K, $L$ is about 800 cm, and doubling $U$ raises the rate after 10 cm by 0.6\%, against 13\% at 1400 K. A second caution concerns the leading edge: the next mode dies out relative to the first over 3.7 cm, so a good part of a 10 cm wafer lies in the entrance region if the reactive wall begins at its edge. There $h$ is larger than its developed value, so growth is faster near the edge and falls along the wafer by more than the 22\% given above. I have not computed $h$ there.

\section{A film that is hot on one side}

\textbf{Q.} You assumed a uniform temperature. A heated wafer under cold gas is nothing of the kind.

\textbf{A.} With the thermal diffusion assumed below, this is the largest correction to the flux among those I have sized. Let $T$ fall linearly from $T_s=1400$ K at the surface to $T_b=700$ K at the film edge, an assumed value. The total gas density $c=p/k_BT$ now varies, so diffusion follows the mole fraction $X$. Heavy molecules in a light gas also drift towards the cold side; this is thermal diffusion, with factor $\alpha>0$:
\begin{equation}
J=cD\left(\frac{dX}{dz}+\alpha X\frac{d\ln T}{dz}\right).
\end{equation}
The sign can be read off at $J=0$: $XT^\alpha$ is then constant, so $X$ is smaller where the gas is hot. Multiplying by $T^\alpha/(cD)$ turns the right-hand side into a total derivative:
\begin{align}
\frac{d}{dz}\left(XT^\alpha\right)&=\frac{J\,T^\alpha}{cD},\\
X_bT_b^\alpha-X_sT_s^\alpha&=J\int_0^\delta\frac{T^\alpha}{cD}\,dz.
\end{align}
At the surface $X_s=J/(kc_s)$, where $c_s$ is the gas density at $T_s$. Insert this, divide by $T_b^\alpha$, multiply by $c_s$, and write $C=c_sX_b$:
\begin{equation}
J=\frac{C}{R_r+R_t},\quad R_r=\frac1k\left(\frac{T_s}{T_b}\right)^{\!\alpha},\quad
R_t=\int_0^\delta\frac{c_s}{cD}\left(\frac{T}{T_b}\right)^{\!\alpha}dz.
\end{equation}

\textbf{Q.} So there are still two resistances in series.

\textbf{A.} With altered values. For $\alpha=0$, $R_r=0.132$ and $R_t=0.255$ s/cm. Transport has become harder because $cD\propto T^{m-1}$ is smaller in the cold gas, and the flux drops by 14\%. For an assumed $\alpha=0.5$, $R_r=0.186$ and $R_t=0.306$ s/cm, and the flux is 33\% below the isothermal value. The ratio $R_t/R_r$, which takes over the role of Da, is 1.9 and 1.6 in the two cases, against 1.5 before. The value $\alpha=0.5$ is on the low side: kinetic theory puts $\alpha$ near 1 or somewhat above for SiCl$_4$ in hydrogen. For $\alpha=1$, $R_r=0.26$ and $R_t=0.37$ s/cm, their ratio is 1.4, and the flux is about half the isothermal value. The absolute rate suffers much more than the verdict of a mixed regime.

\section{Chemistry left out, and the real process}

\textbf{Q.} The reaction also makes HCl, which etches silicon.

\textbf{A.} Then $J=k(C_s-C_{\rm eq})$, where $C_{\rm eq}$ is the concentration at which growth stops. Adding the drops $J/h=C-C_s$ and $J/k=C_s-C_{\rm eq}$ gives
\begin{equation}
J=\frac{C-C_{\rm eq}}{1/k+1/h}.
\end{equation}
To size it, treat all silicon-bearing gas at the surface as SiCl$_2$ and take $\mathrm{SiCl_2+H_2\rightleftharpoons Si+2HCl}$ with a rough equilibrium constant $K=0.5$ (pressures in atmospheres, hydrogen near 1), so that $X_{\rm eq}=X_{\rm HCl}^2/K$. Take the feed as SiCl$_4$ and the same $h$ for all species. Counting only the four HCl released per deposited silicon atom gives a surface mole fraction $4J/(hc)$, and the flux falls by 2.2\%. Turning the undeposited SiCl$_4$ into SiCl$_2$ frees HCl as well. No chlorine enters the solid, so $2X_s+X_{\rm HCl}=4X$ with $X_s=X-J/(hc)$, and with this full balance the flux falls by 4.0\%. Since $X_{\rm eq}/X$ grows in proportion to $X$ while the effect is small, richer mixtures suffer more.

\textbf{Q.} Anything else in the gas?

\textbf{A.} In $\mathrm{SiCl_4+2H_2\to Si+4HCl}$ three molecules arrive and four leave. The resulting outward flow lowers the flux by less than 0.1\% at this dilution. If conversion to smaller chlorosilanes raised $D$ by 20\%, at fixed $k$, the flux would rise by 11\%.

\textbf{Q.} How close is all this to a working reactor?

\textbf{A.} Atmospheric chlorosilane epitaxy typically runs at roughly 1400 to 1500 K and grows of the order of 1 $\mu$m/min. The model's 0.38 $\mu$m/min belongs to its small mole fraction of 0.002; without etching, the rate is proportional to the mole fraction. Its $\mathrm{Da}=10$ point at 1656 K lies just below the melting point of silicon, about 1700 K, so with these parameters a clearly transport-limited regime is hardly usable. That is a consequence of the rough parameters, not a rule for real reactors: atmospheric chlorosilane epitaxy is commonly run where the rate depends only weakly on temperature and is regarded as largely transport-limited. Of the effects sized here, the temperature drop across the film in a cold-wall reactor lowers the flux most: with the assumed edge temperature and $\alpha=0.5$, 0.38 becomes about 0.26 $\mu$m/min, and about 0.20 for $\alpha=1$, before depletion along the wafer. Surface saturation and the detailed reaction mechanism are not sized here, and either could make $k$ depend on concentration. The numerical output below lists the values used.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough round values)
pressure 101325 Pa, mole fraction 2.0e-03
k0 1.0e+07 cm/s, Ea 1.70 eV
D at 1400 K 5.00 cm2/s, exponent m 1.75
film thickness 1.00 cm, Si density 5.0e+22 1/cm3
channel height 2.5 cm, mean hot-gas speed 50 cm/s
wafer length 10 cm
TABLE: T(K) k(cm/s) h(cm/s) Da growth(um/min) E_app(eV)
1100 0.163 3.28 0.050 0.0248 1.533
1200 0.725 3.82 0.190 0.0894 1.354
1300 2.568 4.39 0.585 0.2195 1.033
1400 7.590 5.00 1.518 0.3792 0.682
1500 19.420 5.64 3.442 0.5133 0.429
1600 44.181 6.32 6.995 0.6083 0.286
temperature where Da = 0.1: 1150 K
temperature where Da = 1: 1354 K
temperature where Da = 10: 1656 K
WORKED POINT, 1400 K
kB T 0.1206 eV, C 1.048e+16 1/cm3
1/k 0.1317 s/cm, 1/h 0.2000 s/cm, sum 0.3317 s/cm
k 7.590 cm/s, h 5.000 cm/s, Da 1.518
J/C 3.014 cm/s, J 3.160e+16 1/cm2/s
C_s/C 0.397, transport share 0.603
growth rate 0.379 um/min
growth if only reaction resisted 0.955 um/min
growth if only transport resisted 0.629 um/min
reaction probability per wall collision 7.3e-04
NEGLECTED EFFECTS, 1400 K
slowest film relaxation time 0.042 s
growth in that time 0.27 nm
h*height/D: slow reaction 2.692, fast 2.430
h*height/D: film model 2.500
channel h 5.067 cm/s, channel J/C 3.039 cm/s
largest film-model error in table 1.37 %
depletion length: law 41.5 cm, channel 41.1 cm
precursor lost along wafer 21.6 %
profile development length 3.7 cm
cold film edge 700 K, thermal diffusion factor 0.5
factor 0.0: resistances 0.1317, 0.2546 s/cm
  their ratio 1.932, flux change -14.1 %
factor 0.5: resistances 0.1863, 0.3058 s/cm
  their ratio 1.641, flux change -32.6 %
net molar flow: flux change -0.084 %
HCl etching (K = 0.5): flux change -2.2 %
D larger by 20 %: flux change 11.2 %
\end{verbatim}
